**Numerical test of the linewidth for two damping constants**

The result is $\Delta\omega=(\alpha_x\omega_y+\alpha_y\omega_x)/(1+\alpha_x\alpha_y)$, where $\omega_x,\omega_y$ are the transverse stiffness fields in energy units and $\alpha_x,\alpha_y$ are the damping constants of the velocity components $\dot m_x,\dot m_y$. The program differentiates the full nonlinear Gilbert equation numerically and asserts that the eigenvalues agree with the formula, for random symmetric damping tensors as well as for the example. It also asserts the condition for oscillating motion on random cases with aligned axes. A ringdown of the nonlinear equation is used to assert the energy decay rate and the share of the loss due to each velocity component. The half-power width of the driven response is compared with the linewidth and its derived second-order correction. For the example the output gives a linewidth of 1.3397 μeV (0.3239 GHz), whereas exchanging the weights would give 2.4095 μeV. The last part of the output sizes thermal motion, exchange, anisotropy spread and tilted damping axes for the same cell; apart from the tilted-axis linewidth and the small-angle limit of the free frequency, these are estimates without an independent test.

## Check in Python

```python
"""
Result under test: linewidth of elliptical precession with two damping constants.
  linewidth = (alpha_x*w_y + alpha_y*w_x) / (1 + alpha_x*alpha_y)
m            unit magnetization, at rest along z; x in plane, y normal to the film
w_x, w_y     stiffness fields times gyromagnetic ratio (energies, hbar = 1)
alpha_x      damping constant of the velocity component dm_x/dt; alpha_y likewise
fields       (applied along z, in-plane anisotropy, out-of-plane anisotropy)
linewidth    full width, twice the decay rate of the amplitude
Energies are in micro-eV and times in hbar/micro-eV unless a name says otherwise.
The reference side always starts from the full nonlinear equation of motion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

IDENTITY = np.eye(3)


def velocity(m, fields, alpha, drive=(0.0, 0.0)):
    """Solve dm/dt = -m x B + m x (alpha dm/dt) for dm/dt."""
    applied, in_plane, out_plane = fields
    b = np.array([-in_plane * m[0] + drive[0],
                  -out_plane * m[1] + drive[1], applied])
    cross = np.array([[0.0, -m[2], m[1]], [m[2], 0.0, -m[0]], [-m[1], m[0], 0.0]])
    return np.linalg.solve(IDENTITY - cross @ alpha, -cross @ b)


def jacobian(fields, alpha, step=1e-5):
    """Central differences of the transverse velocity on the unit sphere."""
    jac = np.zeros((2, 2))
    for k in range(2):
        for sign in (1, -1):
            m = np.zeros(3)
            m[k] = sign * step
            m[2] = np.sqrt(1 - step**2)
            jac[:, k] += sign * velocity(m, fields, alpha)[:2] / (2 * step)
    return jac


def stiffness(fields):
    return fields[0] + fields[1], fields[0] + fields[2]


def linewidth_formula(fields, alpha):
    w_x, w_y = stiffness(fields)
    det = alpha[0, 0] * alpha[1, 1] - alpha[0, 1]**2
    return (alpha[0, 0] * w_y + alpha[1, 1] * w_x) / (1 + det)


# General symmetric damping tensors: width and modulus of the eigenfrequency.
rng = np.random.default_rng(4)
oscillating = 0
for _ in range(100):
    fields = rng.uniform([0.5, 0.0, 0.0], [2.0, 2.0, 20.0])
    root = rng.normal(size=(3, 3))
    alpha = 0.05 * root @ root.T
    eig = np.linalg.eigvals(jacobian(fields, alpha))
    w_x, w_y = stiffness(fields)
    det = np.linalg.det(alpha[:2, :2])
    assert np.isclose(np.prod(eig).real, w_x * w_y / (1 + det), rtol=1e-6)
    if abs(eig[0].imag) > 1e-3:
        oscillating += 1
        assert np.isclose(-2 * eig[0].real, linewidth_formula(fields, alpha), rtol=1e-6)
assert oscillating > 30

# Condition for oscillation when damping and stiffness axes coincide.
counts = [0, 0]
for _ in range(200):
    fields = rng.uniform([0.5, 0.0, 0.0], [2.0, 2.0, 20.0])
    a_x, a_y = rng.uniform(0.0, 2.0, size=2)
    w_x, w_y = stiffness(fields)
    eig = np.linalg.eigvals(jacobian(fields, np.diag([a_x, a_y, 0.3])))
    found = bool(abs(eig[0].imag) > 0)
    predicted = bool(abs(a_x * w_y - a_y * w_x) < 2 * np.sqrt(w_x * w_y))
    assert found == predicted
    counts[int(found)] += 1
assert min(counts) > 10

# Worked example: in-plane free layer, rough typical values.
fields = (6.0, 3.0, 110.0)
alpha_x, alpha_y = 0.010, 0.020
alpha = np.diag([alpha_x, alpha_y, 0.0])
length_nm, width_nm, thickness_nm, temperature = 100.0, 60.0, 3.0, 300.0
w_x, w_y = stiffness(fields)
w_0 = np.sqrt(w_x * w_y)
width = linewidth_formula(fields, alpha)
eigenvalues, eigenvectors = np.linalg.eig(jacobian(fields, alpha))
width_numeric = -2 * eigenvalues[0].real
frequency_numeric = abs(eigenvalues[0].imag)
assert np.isclose(width_numeric, width, rtol=1e-6)
swapped = (alpha_x * w_x + alpha_y * w_y) / (1 + alpha_x * alpha_y)
assert abs(swapped / width_numeric - 1) > 0.3
axis_ratio = abs(eigenvectors[0, 0] / eigenvectors[1, 0])
assert np.isclose(axis_ratio, np.sqrt(w_y / w_x), rtol=1e-3)


def energy(m):
    """Energy above the minimum per unit of moment over gamma."""
    applied, in_plane, out_plane = fields
    return (applied * (m[0]**2 + m[1]**2) / (1 + m[2])
            + 0.5 * in_plane * m[0]**2 + 0.5 * out_plane * m[1]**2)


def upward_crossing(t, state):
    return state[0]


upward_crossing.direction = 1


def ringdown(t, state):
    v = velocity(state[:3], fields, alpha)
    return [*v, alpha_x * v[0]**2, alpha_y * v[1]**2]


# Free decay: compare equal phases, and book the loss of each velocity component.
period = 2 * np.pi / w_0
start = 1e-3
run = solve_ivp(ringdown, (0, 5.5 * period), [start, 0, np.sqrt(1 - start**2), 0, 0],
                method="DOP853", rtol=1e-10, atol=1e-14, events=upward_crossing)
times, states = run.t_events[0], run.y_events[0]
assert len(times) >= 4
first, last = states[0], states[-1]
energy_rate = np.log(energy(first) / energy(last)) / (times[-1] - times[0])
loss_x, loss_y = last[3] - first[3], last[4] - first[4]
assert np.isclose(energy_rate, width, rtol=1e-4)
assert np.isclose(loss_x + loss_y, energy(first) - energy(last), rtol=1e-5)
share_x = alpha_x * w_y / (alpha_x * w_y + alpha_y * w_x)
share_x_numeric = loss_x / (loss_x + loss_y)
# The share is a weak-damping result; corrections are of second order.
assert abs(share_x_numeric - share_x) < 0.005


def absorption_width(damping, axis):
    """Full width at half maximum of absorbed power, field along one axis."""
    jac = jacobian(fields, damping)
    pole = np.array([0.0, 0.0, 1.0])
    drive = np.eye(2)[axis]
    source = (velocity(pole, fields, damping, drive)
              - velocity(pole, fields, damping))[:2]

    def power(w):
        response = np.linalg.solve(-1j * w * np.eye(2) - jac, source)
        return w * response[axis].imag

    peak = minimize_scalar(lambda w: -power(w), bounds=(0.8 * w_0, 1.2 * w_0),
                           method="bounded", options={"xatol": 1e-8}).x
    half = 0.5 * power(peak)
    low = brentq(lambda w: power(w) - half, 0.5 * w_0, peak, xtol=1e-11)
    high = brentq(lambda w: power(w) - half, peak, 1.5 * w_0, xtol=1e-11)
    return high - low


# Half-power width: the excess over the linewidth is of second order, with a
# coefficient set by the loss share of the motion transverse to the drive.
absorbed = [absorption_width(alpha, axis) for axis in (0, 1)]
relative_width = width / (w_0 / np.sqrt(1 + alpha_x * alpha_y))
excess = [value / width - 1 for value in absorbed]
excess_formula = [(r + r**2 / 4) * relative_width**2 for r in (1 - share_x, share_x)]
for found, expected in zip(excess, excess_formula):
    # The expansion leaves out terms of fourth order in the relative width.
    assert abs(found - expected) < 5 * relative_width**4
excess_half = (absorption_width(alpha / 2, 1)
               / linewidth_formula(fields, alpha / 2) - 1)
assert 3 < excess[1] / excess_half < 5

# Size of the cell: moment in units of g*mu_B, with g = 2.
mu_b = const.physical_constants["Bohr magneton"][0]
micro_ev = 1e-6 * const.e
mu0_ms = fields[2] * micro_ev / (2 * mu_b)
volume_nm3 = np.pi / 4 * length_nm * width_nm * thickness_nm
spin_number = mu0_ms / const.mu_0 * volume_nm3 * 1e-27 / (2 * mu_b)
thermal = const.k * temperature / micro_ev
rms_x = np.sqrt(thermal / (spin_number * w_x))
rms_y = np.sqrt(thermal / (spin_number * w_y))


def free_frequency(angle):
    """Undamped frequency for a given in-plane turning angle."""
    run = solve_ivp(lambda t, m: velocity(m, fields, np.zeros((3, 3))),
                    (0, 3.5 * period), [np.sin(angle), 0, np.cos(angle)],
                    method="DOP853", rtol=1e-10, atol=1e-13, events=upward_crossing)
    t = run.t_events[0]
    return 2 * np.pi * (len(t) - 1) / (t[-1] - t[0])


assert np.isclose(free_frequency(1e-3), w_0, rtol=1e-5)
turning = brentq(lambda a: spin_number * (fields[0] * (1 - np.cos(a))
                 + 0.5 * fields[1] * np.sin(a)**2) - thermal, 1e-6, 1.0)
thermal_shift = free_frequency(turning) - w_0

# Other neglected effects, each evaluated for this cell.
exchange_ev_per_nm = 0.06
exchange_shift = (2 * exchange_ev_per_nm * 1e6 * (np.pi / length_nm)**2
                  * volume_nm3 / spin_number)
mode_gap = np.sqrt((w_x + exchange_shift) * (w_y + exchange_shift)) - w_0
spread_in = np.sqrt((w_x + 0.1 * fields[1]) * w_y) - w_0
spread_out = np.sqrt(w_x * (w_y + 0.01 * fields[2])) - w_0
weaker = (fields[0], fields[1], 0.9 * fields[2])
width_weaker = linewidth_formula(weaker, alpha)
tilt_degrees = 10.0
c, s = np.cos(np.radians(tilt_degrees)), np.sin(np.radians(tilt_degrees))
rotation = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
tilted = rotation @ alpha @ rotation.T
width_tilted = -2 * np.linalg.eigvals(jacobian(fields, tilted))[0].real
assert np.isclose(width_tilted, linewidth_formula(fields, tilted), rtol=1e-6)

to_ghz = micro_ev / const.h / 1e9
print("INPUTS (rough typical values; damping ratio chosen)")
print(f"applied field as energy: {fields[0]:.1f} micro-eV")
print(f"in-plane anisotropy: {fields[1]:.1f} micro-eV")
print(f"out-of-plane anisotropy: {fields[2]:.1f} micro-eV")
print(f"alpha_x (in-plane motion): {alpha_x:.3f}")
print(f"alpha_y (out-of-plane motion): {alpha_y:.3f}")
print(f"cell axes: {length_nm:.0f} nm and {width_nm:.0f} nm")
print(f"cell thickness: {thickness_nm:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print("PRECESSION AND LINEWIDTH")
print(f"stiffness w_x: {w_x:.1f} micro-eV")
print(f"stiffness w_y: {w_y:.1f} micro-eV")
print(f"undamped frequency w_0: {w_0:.3f} micro-eV = {w_0 * to_ghz:.3f} GHz")
print(f"damped frequency, eigenvalue: {frequency_numeric:.3f} micro-eV")
print(f"ellipse axis ratio x/y: {axis_ratio:.3f}")
print(f"term alpha_x*w_y: {alpha_x * w_y:.3f} micro-eV")
print(f"term alpha_y*w_x: {alpha_y * w_x:.3f} micro-eV")
print(f"product alpha_x*alpha_y: {alpha_x * alpha_y:.1e}")
print(f"linewidth, formula: {width:.4f} micro-eV = {width * to_ghz:.4f} GHz")
print(f"linewidth, eigenvalue: {width_numeric:.4f} micro-eV")
print(f"energy decay rate, ringdown: {energy_rate:.4f} micro-eV")
for name, value, found, expected in zip("xy", absorbed, excess, excess_formula):
    print(f"absorption width, drive along {name}: {value:.4f} micro-eV")
    print(f"  relative excess: computed {found:.3e}, formula {expected:.3e}")
print(f"linewidth with weights exchanged (wrong): {swapped:.4f} micro-eV")
print(f"wrong over right linewidth: {swapped / width:.3f}")
print(f"loss share of x motion, formula: {share_x:.4f}")
print(f"loss share of x motion, ringdown: {share_x_numeric:.4f}")
print(f"effective constant linewidth/(w_x+w_y): {width / (w_x + w_y):.5f}")
print("NEGLECTED EFFECTS")
print(f"implied mu0*Ms, extended-film limit: {mu0_ms:.3f} T")
print(f"moment over g*mu_B: {spin_number:.3e}")
print(f"thermal energy: {thermal / 1000:.2f} meV")
print(f"thermal rms m_x: {rms_x:.4f}")
print(f"thermal rms m_y: {rms_y:.4f}")
print(f"frequency shift at energy kT: {thermal_shift:.4f} micro-eV")
print(f"exchange stiffness (rough): {exchange_ev_per_nm:.2f} eV/nm")
print(f"exchange addition to each stiffness: {exchange_shift:.3f} micro-eV")
print(f"gap to first nonuniform mode, exchange only (no dipolar part): {mode_gap:.3f} micro-eV")
print(f"shift, in-plane anisotropy +10%: {spread_in:.3f} micro-eV")
print(f"shift, out-of-plane anisotropy +1%: {spread_out:.3f} micro-eV")
print(f"linewidth, out-of-plane anisotropy -10%: {width_weaker:.4f} micro-eV")
print(f"linewidth, damping axes tilted {tilt_degrees:.0f} deg: {width_tilted:.4f} micro-eV")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values; damping ratio chosen)
applied field as energy: 6.0 micro-eV
in-plane anisotropy: 3.0 micro-eV
out-of-plane anisotropy: 110.0 micro-eV
alpha_x (in-plane motion): 0.010
alpha_y (out-of-plane motion): 0.020
cell axes: 100 nm and 60 nm
cell thickness: 3 nm
temperature: 300 K
PRECESSION AND LINEWIDTH
stiffness w_x: 9.0 micro-eV
stiffness w_y: 116.0 micro-eV
undamped frequency w_0: 32.311 micro-eV = 7.813 GHz
damped frequency, eigenvalue: 32.301 micro-eV
ellipse axis ratio x/y: 3.590
term alpha_x*w_y: 1.160 micro-eV
term alpha_y*w_x: 0.180 micro-eV
product alpha_x*alpha_y: 2.0e-04
linewidth, formula: 1.3397 micro-eV = 0.3239 GHz
linewidth, eigenvalue: 1.3397 micro-eV
energy decay rate, ringdown: 1.3397 micro-eV
absorption width, drive along x: 1.3401 micro-eV
  relative excess: computed 2.388e-04, formula 2.387e-04
absorption width, drive along y: 1.3422 micro-eV
  relative excess: computed 1.815e-03, formula 1.811e-03
linewidth with weights exchanged (wrong): 2.4095 micro-eV
wrong over right linewidth: 1.799
loss share of x motion, formula: 0.8657
loss share of x motion, ringdown: 0.8655
effective constant linewidth/(w_x+w_y): 0.01072
NEGLECTED EFFECTS
implied mu0*Ms, extended-film limit: 0.950 T
moment over g*mu_B: 5.763e+05
thermal energy: 25.85 meV
thermal rms m_x: 0.0706
thermal rms m_y: 0.0197
frequency shift at energy kT: -0.0442 micro-eV
exchange stiffness (rough): 0.06 eV/nm
exchange addition to each stiffness: 2.905 micro-eV
gap to first nonuniform mode, exchange only (no dipolar part): 5.313 micro-eV
shift, in-plane anisotropy +10%: 0.534 micro-eV
shift, out-of-plane anisotropy +1%: 0.153 micro-eV
linewidth, out-of-plane anisotropy -10%: 1.2298 micro-eV
linewidth, damping axes tilted 10 deg: 1.3720 micro-eV
done: every assertion held
```
